Dear colleague,

An annular via leaves the silicon inside it free of stress, and it stresses the silicon outside it in proportion to its metal cross-section. A solid via and an annular via of equal direct-current resistance therefore produce the same stress at any radius outside both; what the annulus reduces is the stress at its own outer wall. I derive these statements below for a long, isolated via with the same isotropic elastic constants as its surroundings, and then evaluate them for a pair of copper vias.

\section*{Premises and conventions}

I use cylindrical coordinates $(r,\theta,z)$ with $z$ along the via axis, and I count tensile stress as positive. Five premises define the model.

\begin{enumerate}
\item \emph{Geometry.} Metal fills $b<r<a$. Silicon fills the core $r<b$ and the exterior $a<r<R$. The case $b=0$ is a solid via. The isolated via is the limit $R\to\infty$ at fixed $a$ and $b$.
\item \emph{Elasticity.} Strains are small and there are no body forces. Both materials are linearly elastic and isotropic, with the same Young's modulus $E>0$ and the same Poisson ratio $-1<\nu<1/2$.
\item \emph{Load.} The body is free of stress at a temperature $T_0$ and is brought to the uniform temperature $T_0+\Delta T$. The linear expansion coefficients, $\alpha_m$ for the metal and $\alpha_s$ for the silicon, are constant over this interval.
\item \emph{Bonding.} The metal is bonded directly to the silicon, so that displacement and traction are continuous at both walls.
\item \emph{Deep section.} The body is infinitely long. Its deformation is axisymmetric and without twist, the radial displacement is independent of $z$, and cross-sections stay plane with a uniform axial strain. The surface $r=R$ is free of traction, and the net axial force through a cross-section is zero.
\end{enumerate}

\section*{Misfit strain and Hooke's law}

A body made entirely of silicon would expand by the strain $\alpha_s\Delta T$ in every direction and would remain unstressed. I measure all displacements and strains from that freely expanded state. The thermal strain left over is isotropic and confined to the metal:
\begin{equation}
\eta(r)=\begin{cases} e, & b<r<a,\\ 0, & \text{elsewhere},\end{cases}
\qquad e=(\alpha_m-\alpha_s)\,\Delta T .
\label{eq:misfit}
\end{equation}
A positive misfit $e$ means that the metal, if released, would be larger than the space it occupies.

Let $u(r)$ be the radial displacement and $\varepsilon_0$ the uniform axial strain. By premise 5 the shear strains vanish in these coordinates, and the normal strains are
\begin{equation}
\varepsilon_r=u',\qquad \varepsilon_\theta=\frac{u}{r},\qquad \varepsilon_z=\varepsilon_0 ,
\end{equation}
where the prime denotes $d/dr$. The sum of the two in-plane strains is
\begin{equation}
D=u'+\frac{u}{r}=\frac{1}{r}\,(ru)' .
\label{eq:D}
\end{equation}
Hooke's law acts on the elastic part $\varepsilon_i-\eta$ of each normal strain, which gives
\begin{equation}
\sigma_i=\lambda\,(D+\varepsilon_0)+2G\,\varepsilon_i-3B\eta ,\qquad i=r,\theta,z .
\label{eq:hooke}
\end{equation}
The Lam\'e constant $\lambda$, the shear modulus $G$ and the bulk modulus $B$ are
\begin{equation}
\lambda=\frac{E\nu}{(1+\nu)(1-2\nu)},\qquad G=\frac{E}{2(1+\nu)},\qquad 3B=3\lambda+2G=\frac{E}{1-2\nu}.
\label{eq:moduli}
\end{equation}
Since $\lambda+2G=E(1-\nu)/[(1+\nu)(1-2\nu)]$, two combinations that we shall need reduce to
\begin{equation}
\kappa=\frac{3B}{\lambda+2G}=\frac{1+\nu}{1-\nu},\qquad M=2G\kappa=\frac{E}{1-\nu}.
\label{eq:kappa}
\end{equation}

\section*{Integrating the equilibrium equation}

There are no shear stresses in these coordinates and no stress depends on $\theta$ or $z$, so the circumferential and axial equations of equilibrium hold identically. The radial one is
\begin{equation}
\sigma_r'+\frac{\sigma_r-\sigma_\theta}{r}=0 .
\label{eq:equil}
\end{equation}
Equation~\eqref{eq:hooke} gives $\sigma_r-\sigma_\theta=2G(u'-u/r)=2Gr\,(u/r)'$. Within each of the three regions the left side of Eq.~\eqref{eq:equil} is therefore the derivative of
\begin{equation}
Q=\sigma_r+2G\,\frac{u}{r}=(\lambda+2G)D+\lambda\varepsilon_0-3B\eta ,
\label{eq:Q}
\end{equation}
and $Q$ is constant within each region. At a wall, $\sigma_r$ and $u$ are continuous by premise 4, and $G$ is the same on both sides by premise 2. Hence $Q$ has one value throughout the body, and this single statement contains the traction conditions at both walls.

Write that value as $Q=2(\lambda+2G)\beta+\lambda\varepsilon_0$, which defines a constant $\beta$. Equation~\eqref{eq:Q} then becomes
\begin{equation}
\frac{1}{r}\,(ru)'=2\beta+\kappa\,\eta(r).
\label{eq:first}
\end{equation}
Multiply by $r$ and integrate outward from the axis. The product $ru$ vanishes on the axis because $u$ is bounded there, and it has no jumps at the walls, so
\begin{equation}
u=\beta r+\kappa\,\frac{J(r)}{r},\qquad J(r)=\int_0^r\eta(s)\,s\,ds .
\label{eq:u}
\end{equation}
For the misfit of Eq.~\eqref{eq:misfit} the integral is
\begin{equation}
J(r)=\begin{cases}0, & r\le b,\\ e\,(r^2-b^2)/2, & b\le r\le a,\\ e\,(a^2-b^2)/2, & r\ge a.\end{cases}
\label{eq:J}
\end{equation}
Thus $2\pi J(r)$ is the misfit multiplied by the metal area enclosed by the circle of radius $r$.

The radial stress follows from $\sigma_r=Q-2Gu/r$. For the other two components, insert Eqs.~\eqref{eq:first} and \eqref{eq:u} into Eq.~\eqref{eq:hooke} and use $\lambda\kappa-3B=-2G\kappa=-M$. The result is
\begin{equation}
\sigma_r=p-M\frac{J}{r^2},\qquad
\sigma_\theta=p+M\left(\frac{J}{r^2}-\eta\right),\qquad
\sigma_z=q-M\eta ,
\label{eq:stress}
\end{equation}
with the two uniform stresses
\begin{equation}
p=2(\lambda+G)\beta+\lambda\varepsilon_0,\qquad q=2\lambda\beta+(\lambda+2G)\varepsilon_0 .
\label{eq:pq}
\end{equation}

\section*{Boundary conditions and the plane-strain limit}

The two conditions in premise 5 fix $p$ and $q$. Let $f=(a^2-b^2)/R^2$ be the fraction of the cross-section occupied by metal. The free outer surface requires $\sigma_r(R)=0$, that is, $p=MJ(R)/R^2$. The vanishing of the axial force requires
\begin{equation}
2\pi\int_0^R\sigma_z\,r\,dr=\pi R^2q-2\pi MJ(R)=0 .
\end{equation}
Together they give
\begin{equation}
p=\tfrac12\,Mef,\qquad q=Mef .
\label{eq:finite}
\end{equation}
Equation~\eqref{eq:pq} is Hooke's law for the uniform strains $(\beta,\beta,\varepsilon_0)$ and stresses $(p,p,q)$. Its inverse is $E\beta=(1-\nu)p-\nu q$ and $E\varepsilon_0=q-2\nu p$, so that
\begin{equation}
\beta=\frac{1-3\nu}{2(1-\nu)}\,ef,\qquad \varepsilon_0=ef .
\end{equation}
All four constants are proportional to $f$ and vanish as $R\to\infty$. The isolated via is therefore in plane strain, $\varepsilon_0=0$, relative to the freely expanded silicon. The axial force in the metal is still balanced: the opposing force $\pi R^2q$ stays finite while it spreads over an unbounded area. For a finite cylinder, Eq.~\eqref{eq:finite} gives the uniform stresses to be added to the results that follow.

\section*{The stress field of the isolated via}

Set $p=q=\beta=0$. In the core both $J$ and $\eta$ vanish, and Eqs.~\eqref{eq:u} and \eqref{eq:stress} give
\begin{equation}
u=0,\qquad \sigma_r=\sigma_\theta=\sigma_z=0\qquad (r<b).
\label{eq:core}
\end{equation}
The core has the size and shape that free silicon would have at the same temperature. In the metal, $b<r<a$,
\begin{equation}
\sigma_r=-\frac{Me}{2}\left(1-\frac{b^2}{r^2}\right),\qquad
\sigma_\theta=-\frac{Me}{2}\left(1+\frac{b^2}{r^2}\right),\qquad
\sigma_z=-Me .
\label{eq:metal}
\end{equation}
In the exterior, $r>a$,
\begin{equation}
\sigma_r=-\sigma_\theta=-\frac{Ee\,(a^2-b^2)}{2(1-\nu)\,r^2},\qquad \sigma_z=0 .
\label{eq:ext}
\end{equation}
You can read the wall conditions directly from these expressions. The radial stress in the metal vanishes at $r=b$, so the inner wall transmits no traction, and at $r=a$ it equals the exterior value. For $e>0$ the exterior silicon is compressed radially and stretched around the circumference; for $e<0$ the signs reverse. The three exterior stresses sum to zero, so that the state there is a pure shear, without elastic change of volume.

In terms of the metal area $S=\pi(a^2-b^2)$, Eq.~\eqref{eq:ext} reads
\begin{equation}
\sigma_r=-\sigma_\theta=-\frac{MeS}{2\pi r^2}\qquad (r>a).
\label{eq:area}
\end{equation}
For given materials and temperature change, the exterior stress at a fixed radius depends on the via geometry only through $S$.

Superposition shows how the zero in the core arises. With $b=0$, Eq.~\eqref{eq:metal} says that a solid via has the uniform interior stresses $\sigma_r=\sigma_\theta=-Me/2$ and $\sigma_z=-Me$, whatever its radius. The misfit of the annulus is the sum of a misfit $e$ over a cylinder of radius $a$ and a misfit $-e$ over a cylinder of radius $b$. The equations are linear and both problems have the same elastic constants everywhere, so the two fields add. A point of the core lies inside both cylinders, and there the two uniform stresses cancel. A point of the exterior lies outside both, and there the two inverse-square fields combine into the factor $a^2-b^2$.

\section*{Solid and annular vias of equal resistance}

Let a length $L$ of the via carry a steady axial current. I take the resistivity $\rho$ to be uniform in the metal and the same for both shapes, and the silicon to carry no current. A uniform axial electric field then drives a uniform current density, and Ohm's law gives the resistance
\begin{equation}
\mathcal{R}=\frac{\rho L}{S}.
\end{equation}
Eliminating $S$ with Eq.~\eqref{eq:area} yields
\begin{equation}
|\sigma_r(r)|\,\mathcal{R}=\frac{M|e|\,\rho L}{2\pi r^2}\qquad (r>a),
\label{eq:product}
\end{equation}
in which neither via radius appears. If you open a core in a via while keeping its outer radius, you multiply the exterior stress by $1-b^2/a^2$ and divide the resistance by the same factor.

Now hold the resistance fixed instead. An annular via matches a solid via of radius $c$ and the same length when their areas agree:
\begin{equation}
a^2-b^2=c^2,\qquad a=\sqrt{c^2+b^2}.
\label{eq:equalR}
\end{equation}
By Eq.~\eqref{eq:area} the two exterior fields are then identical for $r>a$. The largest stress magnitude in the silicon occurs at the outer wall, which lies at $c$ for the solid via and at $a$ for the annular one:
\begin{equation}
\sigma_{\mathrm{wall}}^{\mathrm{solid}}=\frac{M|e|}{2},\qquad
\sigma_{\mathrm{wall}}^{\mathrm{ann}}=\frac{M|e|}{2}\,\frac{c^2}{a^2}.
\label{eq:wall}
\end{equation}
The annulus lowers this peak, and with it the normal traction on the outer wall, by the factor $c^2/a^2$. It does so because its exterior silicon begins farther out on the same inverse-square curve.

Suppose that you require $|\sigma_r|$ in the silicon to stay at or below a threshold $\sigma_*$. The common curve reaches this value at
\begin{equation}
r_*=c\,\sqrt{\frac{M|e|}{2\sigma_*}} .
\label{eq:rstar}
\end{equation}
If $r_*>a$, both vias have the same keep-out radius $r_*$. The silicon above the threshold then has the area $\pi(r_*^2-c^2)$ around the solid via and $\pi(r_*^2-a^2)$ around the annular one. By Eq.~\eqref{eq:equalR} the difference is $\pi b^2$, the area of the unstressed core. If $r_*\le a$, none of the silicon around the annular via exceeds the threshold.

To compare the loads on the metal I use the von Mises stress $\sigma_V$, whose square is half the sum of the squared differences of the principal stresses. From Eq.~\eqref{eq:metal} the three differences have the magnitudes $M|e|\,b^2/r^2$ and $\tfrac12M|e|\,(1\pm b^2/r^2)$, so
\begin{equation}
\sigma_V=\frac{M|e|}{2}\sqrt{1+\frac{3b^4}{r^4}} .
\label{eq:mises}
\end{equation}
In the solid via this is $M|e|/2$ throughout. In an annular via it reaches $M|e|$ at the inner wall, for any $b>0$. The lower peak stress in the silicon thus comes with a doubled peak von Mises stress in the metal.

\section*{Which elastic constants must agree}

The equality of elastic constants in premise 2 can be weakened. Give the metal and the silicon separate isotropic constants, with subscripts $m$ and $s$. Keep plane strain and a stress that vanishes at infinity, and take $b>0$ and $e\ne0$. Within each region $Q$, and hence $D$, is still constant, so $u$ is a combination of $r$ and $1/r$. In the core, boundedness leaves $u\propto r$, whence $\sigma_r=2(\lambda_s+G_s)\,u/r$. In the exterior, the decay of the stress leaves $u\propto1/r$, whence $\sigma_r=-2G_s\,u/r$. In the metal, $Q_m=\sigma_r+2G_mu/r$ has the same value at both walls. Continuity of $u$ and $\sigma_r$ therefore gives
\begin{equation}
(\lambda_s+G_s+G_m)\,\frac{u(b)}{b}=(G_m-G_s)\,\frac{u(a)}{a}.
\label{eq:contrast}
\end{equation}
The bracket on the left is positive, since $\lambda_s+G_s=G_s/(1-2\nu_s)$. Equal shear moduli thus force $u(b)=0$, and the core is unstressed.

Conversely, an unstressed core has $u(b)=0$ and $\sigma_r(b)=0$, so that $Q_m=0$. Equation~\eqref{eq:Q} then gives $D=\kappa_me$ in the metal, which integrates to $u(a)=\kappa_me\,(a^2-b^2)/(2a)$. This is not zero, and Eq.~\eqref{eq:contrast} demands $G_m=G_s$. Among these isotropic models, the core is free of stress if and only if the two shear moduli agree. When they do, the same $u(a)$ reproduces Eq.~\eqref{eq:ext}, with $E$ and $\nu$ taken as those of the metal.

\section*{A pair of copper vias}

For copper I take the compiled room-temperature stiffnesses $C_{11}=168.3$~GPa, $C_{12}=121.2$~GPa and $C_{44}=75.7$~GPa (Blaschke), and the compiled expansion coefficient $\alpha_m=16.5$~ppm/K (Kaye and Laby Online, NPL). I define the isotropic constants of the model by averaging the stiffness tensor over all orientations, which is the Voigt average. Rotations preserve the contractions $C_{iijj}$ and $C_{ijij}$, summed over repeated indices. Equating their isotropic and cubic values gives $9B=3C_{11}+6C_{12}$ and $3B+10G=3C_{11}+6C_{44}$, so
\begin{equation}
B=\frac{C_{11}+2C_{12}}{3}=137\ \mathrm{GPa},\qquad
G=\frac{C_{11}-C_{12}+3C_{44}}{5}=54.8\ \mathrm{GPa}.
\end{equation}
Inverting Eq.~\eqref{eq:moduli} gives
\begin{equation}
E=\frac{9BG}{3B+G}=145\ \mathrm{GPa},\qquad
\nu=\frac{3B-2G}{2(3B+G)}=0.323,
\end{equation}
and hence $M=214$~GPa. The silicon is represented by a model host that is assumed to share these constants and has an assumed expansion coefficient $\alpha_s=3$~ppm/K. The stresses below are those of this model.

Let the structure be free of stress at $T_0=293$~K and warm it by $\Delta T=50$~K. The misfit is $e=0.0675$\,\%, and the stress scale is $Me=145$~MPa. Take a solid via of radius $c=3\,\mu$m and an annular via with a core of radius $b=4\,\mu$m. Equal resistance requires $a=5\,\mu$m, which makes the copper wall $1\,\mu$m thick; each via has the metal area $S=28.3\,\mu\mathrm{m}^2$. With a threshold $\sigma_*=5$~MPa, Eqs.~\eqref{eq:core}, \eqref{eq:ext}, \eqref{eq:rstar} and \eqref{eq:mises} give the following values.

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity & Solid & Annular\\
\hline
Stress in the core (MPa) & no core & $0$\\
$\sigma_r$ at the outer wall (MPa) & $-72.4$ & $-26.1$\\
$\sigma_r$ at $r=8\,\mu$m (MPa) & $-10.2$ & $-10.2$\\
Keep-out radius $r_*$ ($\mu$m) & $11.4$ & $11.4$\\
Host area above threshold ($\mu\mathrm{m}^2$) & $381$ & $331$\\
Largest $\sigma_V$ in the copper (MPa) & $72.4$ & $145$\\
\hline
\end{tabular}
\end{center}

At equal resistance, then, the annulus lowers the peak stress in the host to 36\,\% of the solid-via value and encloses $50.3\,\mu\mathrm{m}^2$ of unstressed material, while the keep-out radius you must allow is $11.4\,\mu$m for either via.

With best regards.